\section*{Algebraic Discharge of a Capacitor Through a Diode-Connected Thin-Film Transistor}

\section{Problem}

An n-channel thin-film transistor has its gate tied to its drain, and its source is grounded. A capacitor $C=1$~pF connects the common gate--drain node to ground. At $t=0$ the node is disconnected from its supply, and from then on the capacitor can discharge only through the transistor.

Let $V_{\rm n}$ be the node voltage and $V_T$ the threshold voltage. The overdrive is
\begin{equation}
V=V_{\rm n}-V_T .
\end{equation}
The gain factor is $\beta=\mu C_{\rm ox}W/L=1~\mu{\rm A/V^2}$, where $\mu$ is the mobility, $C_{\rm ox}$ the gate-insulator capacitance per area, and $W$ and $L$ the channel width and length. With this definition the saturation current of the square-law model is $I=\beta V^2/2$. Some device descriptions absorb the factor $1/2$ into the gain factor; here it is kept separate, and all times below depend on that choice.

Assume that $V_T\ge 0$, that $\beta$, $C$ and $V_T$ are constant, and that the channel follows the node voltage without delay.

(a) Estimate by scaling how long the overdrive takes to fall from $V_0=2$~V to $V_1=0.1$~V.

(b) Derive the current and find the time exactly within the model. Is the decay exponential?

(c) Compare the two results, and find what changes if $V_T$ is negative or the transistor departs from the square law.

\section{First estimate by scaling}

The capacitor holds a charge $CV$ above the threshold level, and the transistor removes charge at the rate $I=\beta V^2/2$. Their ratio is the time in which the overdrive changes by an amount comparable with itself:
\begin{equation}
t_{\rm s}(V)=\frac{CV}{\beta V^2/2}=\frac{2C}{\beta V}.
\label{scale}
\end{equation}
For the given values,
\begin{equation}
\frac{2C}{\beta}=\frac{2\times1~{\rm pF}}{1~\mu{\rm A/V^2}}=2~{\rm V\,\mu s},
\end{equation}
because $1~{\rm pF}/1~\mu{\rm A}=1~\mu{\rm s/V}$. The scale is therefore $1~\mu$s at 2~V and $20~\mu$s at 0.1~V.

The two values differ by a factor of 20, so one must decide which of them governs the discharge. Equation~(\ref{scale}) says that the scale doubles whenever the overdrive halves. The successive halvings then take times in the proportion $1:2:4:8$, and the last stages dominate the sum. The estimate should be made at the final overdrive:
\begin{equation}
t_{\rm est}=\frac{2C}{\beta V_1}=20~\mu{\rm s}.
\end{equation}
The same argument speaks against an exponential, for which every halving would take the same time.

\section{Exact solution}

\subsection{The current}

Let $x$ run from the source at $x=0$ to the drain at $x=L$, and let $v(x)$ be the channel potential relative to the source. In the gradual-channel approximation the mobile charge per area has magnitude $C_{\rm ox}(V-v)$. The current is carried by drift; counted positive from drain to source, it is
\begin{equation}
I=\mu W C_{\rm ox}(V-v)\frac{dv}{dx}.
\end{equation}
In a quasi-static channel $I$ does not depend on $x$. Integrating over the length and dividing by $L$ gives
\begin{equation}
I=\beta\int_0^{v_{\rm end}}(V-v)\,dv .
\label{channel}
\end{equation}
The upper limit is the drain voltage $V_{DS}$ as long as mobile charge remains all the way to the drain, that is, for $V_{DS}<V$. If $V_{DS}\ge V$, the charge vanishes where $v=V$. The integral then stops at $V$, and the short depleted region next to the drain is neglected.

Because gate and drain are joined,
\begin{equation}
V_{DS}=V_{\rm n}=V+V_T .
\end{equation}
Hence $V_{DS}\ge V$ when $V_T\ge0$: the transistor stays in saturation throughout the discharge, and
\begin{equation}
I=\beta\left[Vv-\frac{v^2}{2}\right]_0^{V}
=\beta\left(V^2-\frac{V^2}{2}\right)=\frac{\beta}{2}V^2 .
\end{equation}

\subsection{The discharge}

The current leaves the positive plate of the capacitor, so $C\,dV_{\rm n}/dt=-I$. Since $V_T$ is constant, $dV_{\rm n}/dt=dV/dt$, and
\begin{equation}
C\frac{dV}{dt}=-\frac{\beta}{2}V^2 .
\label{ode}
\end{equation}
For $V>0$ we may divide by $-CV^2$:
\begin{equation}
-\frac{1}{V^2}\frac{dV}{dt}=\frac{d}{dt}\left(\frac1V\right)=\frac{\beta}{2C}.
\end{equation}
The reciprocal of the overdrive grows at a constant rate. Integration from $0$ to $t$ gives
\begin{equation}
\frac1{V(t)}=\frac1{V_0}+\frac{\beta t}{2C}
=\frac1{V_0}\left(1+\frac{\beta V_0t}{2C}\right),
\end{equation}
and therefore
\begin{equation}
V(t)=\frac{V_0}{1+t/\tau},\qquad \tau=\frac{2C}{\beta V_0}=1~\mu{\rm s}.
\label{solution}
\end{equation}
Setting $V(t)=V_1$ in the reciprocal form and solving for the time,
\begin{align}
t&=\frac{2C}{\beta}\left(\frac1{V_1}-\frac1{V_0}\right)
\label{time}\\
&=2~{\rm V\,\mu s}\times(10-0.5)~{\rm V^{-1}}
=2\times9.5~\mu{\rm s}=19~\mu{\rm s}.
\end{align}

\subsection{Why the decay is not exponential}

An exponential has a constant relative rate $-d\ln V/dt$. Dividing equation~(\ref{ode}) by $-CV$ gives instead
\begin{equation}
-\frac1V\frac{dV}{dt}=\frac{\beta V}{2C},
\end{equation}
which falls from $1~\mu{\rm s}^{-1}$ at 2~V to $0.05~\mu{\rm s}^{-1}$ at 0.1~V. The transistor acts as a resistance that grows as its overdrive disappears. The current falls from $2~\mu$A to $0.005~\mu$A, a factor of 400, while the overdrive falls by a factor of 20.

The time for one halving follows from equation~(\ref{time}) with $V_0\to V$ and $V_1\to V/2$:
\begin{equation}
t_{1/2}(V)=\frac{2C}{\beta}\left(\frac2V-\frac1V\right)=\frac{2C}{\beta V}.
\end{equation}
This equals the scale in equation~(\ref{scale}). Starting at 2~V, the first four halvings take 1, 2, 4 and $8~\mu$s. The overdrive is 1~V after $1~\mu$s, 0.5~V after $3~\mu$s and 0.2~V after $9~\mu$s. The last step, from 0.2 to 0.1~V, takes $10~\mu$s, more than half of the total.

For contrast, replace the transistor by a resistor that carries the same initial current, $R=2~{\rm V}/2~\mu{\rm A}=1~{\rm M}\Omega$, and let the voltage across it fall from 2~V towards zero. Its time constant is $RC=1~\mu$s, equal to $\tau$. It reaches 0.1~V after $RC\ln20=3.0~\mu$s, and at $19~\mu$s its voltage is only 11~nV.

\section{Comparison of the estimate with the solution}

Factoring $2C/(\beta V_1)$ out of equation~(\ref{time}) gives
\begin{equation}
t=t_{\rm est}\left(1-\frac{V_1}{V_0}\right).
\end{equation}
The estimate exceeds the exact time by $\tau=1~\mu$s, which is 5\% of the estimate. What it leaves out is the starting voltage: $t_{\rm est}$ is the time for a discharge from infinite overdrive. It is good when $V_1\ll V_0$ and fails when the two voltages are close. In that second limit, with $\Delta V=V_0-V_1\ll V_0$,
\begin{equation}
t=\frac{2C}{\beta}\frac{\Delta V}{V_0V_1}
\simeq\frac{C\,\Delta V}{\beta V_0^2/2},
\end{equation}
which is the removed charge divided by the initial current.

The two limits also appear in the waveform. For $t\ll\tau$, equation~(\ref{solution}) gives $V\simeq V_0(1-t/\tau)$, the same straight line with which the resistor's exponential begins. The curves separate at second order in $t/\tau$: the coefficient of $(t/\tau)^2$ is $1$ for the transistor and $1/2$ for the resistor. For $t\gg\tau$,
\begin{equation}
V(t)\simeq\frac{2C}{\beta t}.
\label{late}
\end{equation}
The starting voltage has dropped out. A discharge from 5~V reaches 0.1~V after $2\times(10-0.2)=19.6~\mu$s, only $0.6~\mu$s later than one from 2~V.

This loss of memory is useful when the circuit is employed to sense $V_T$, since in the square-law model the node voltage approaches $V_T$ from any higher starting value. The approach is slow, however, and the remainder depends on the gain factor. Differentiating the logarithm of equation~(\ref{solution}) at fixed $t$, $C$ and $V_0$, with $t/\tau\propto\beta$, gives
\begin{equation}
\frac{\partial\ln V}{\partial\ln\beta}
=-\frac{t/\tau}{1+t/\tau}=-\frac{19}{20}=-0.95
\end{equation}
at $19~\mu$s. A transistor with a gain factor 1\% higher is thus left with an overdrive about 1~mV lower.

\section{Negative threshold voltage}

Suppose $V_T=-a$ with $a>0$, so that the transistor conducts at zero gate voltage. Now $V_{DS}=V-a<V$, and the channel is not pinched off. The upper limit in equation~(\ref{channel}) is $V_{DS}$:
\begin{align}
I&=\beta\left(VV_{DS}-\frac{V_{DS}^2}{2}\right)
=\frac{\beta}{2}V_{DS}(2V-V_{DS})\\
&=\frac{\beta}{2}(V-a)(V+a)=\frac{\beta}{2}(V^2-a^2).
\end{align}
The current vanishes at $V=a$, where the node voltage is zero. In terms of the node voltage, $V=V_{\rm n}+a$, and the charge balance becomes
\begin{equation}
C\frac{dV_{\rm n}}{dt}=-\frac{\beta}{2}V_{\rm n}(V_{\rm n}+2a)
\simeq-\beta aV_{\rm n}\qquad(V_{\rm n}\ll2a).
\end{equation}
The late decay is exponential, with rate $\beta a/C$. For $a=0.5$~V this rate is $0.5~\mu{\rm s}^{-1}$. Numerical integration from the same initial overdrive of 2~V gives $V=0.500$~V at $19~\mu$s: the overdrive has settled at $a$ and never reaches 0.1~V. If $a<V_1$, the final level is still reached, but later than for $V_T\ge0$, because the current at each overdrive is smaller.

\section{A real thin-film transistor}

The values suit a display pixel with a transistor of amorphous indium--gallium--zinc oxide. Take $W/L=20/4~\mu$m, a gate insulator of 170~nm SiO$_2$ with relative permittivity 3.9, and $V_T=1$~V, all rough typical choices. Then $C_{\rm ox}=20.3~{\rm nF/cm^2}$, and $\beta=1~\mu{\rm A/V^2}$ requires a mobility of about $10~{\rm cm^2/Vs}$, which is usual for this material. One assumption that such devices break is the square law itself near threshold, where the discharge spends most of its time. In the estimates that follow, the start and end overdrives stay at 2 and 0.1~V, the parameters are rough, and unless stated otherwise one effect is added at a time. The time is $t=\int_{V_1}^{V_0}C\,dV/I(V)$, evaluated by numerical quadrature where no closed form is given.

\subsection{Conduction near and below threshold}

The square law puts the current at zero when $V=0$, whereas a real transistor has a subthreshold current that changes by a decade for each swing $S$ of gate voltage. A smooth interpolation replaces $V$ in the current by
\begin{equation}
V_{\rm e}=2\phi\ln\left(1+e^{V/2\phi}\right),\qquad
\phi=\frac{S}{\ln10},
\end{equation}
so that $I=\beta V_{\rm e}^2/2$. For $V\gg2\phi$ this returns the square law; for $V\ll-2\phi$, $V_{\rm e}\simeq2\phi e^{V/2\phi}$ and $I\simeq2\beta\phi^2e^{V/\phi}$. With $S=0.15$~V per decade, $2\phi=0.13$~V, so the final overdrive of 0.1~V already lies in the transition region. With this interpolation the extra current shortens the time from 19 to $14.4~\mu$s. The size of the shift depends on the form of the transition and on how $V_T$ is defined. Take instead a charge-sheet law with the same swing, in which the gate voltage equals $q+\phi\ln(q/1~{\rm V})$ up to a constant and $I\propto q^2/2+\phi q$, with $q$ the source charge divided by $C_{\rm ox}$. If $V_T$ and $\beta$ are read from the tangent to $\sqrt I$ at 2~V overdrive, the time is about $10.5~\mu$s.

The algebraic tail also ends. With the smooth interpolation $I=\beta V_{\rm e}^2/2$ the overdrive passes through zero $29.6~\mu$s after the start. Far below threshold, $C\,dV/dt=-2\beta\phi^2e^{V/\phi}$. Multiplying by $-e^{-V/\phi}/(C\phi)$ gives
\begin{equation}
\frac{d}{dt}e^{-V/\phi}=\frac{2\beta\phi}{C}
\quad\Longrightarrow\quad
V\simeq-\phi\ln\frac{2\beta\phi t}{C}
\end{equation}
at late times, when the integration constant is negligible. The overdrive then falls by $\phi\ln10=S$ per decade of time. This holds while $V_{DS}$ is still large compared with $k_{\rm B}T/e$ and no other leakage path matters.

\subsection{Mobility that rises with gate voltage}

In amorphous oxides the mobility commonly increases as the gate fills localized states. Let the current be $I=(\beta/2)V^2(V/V_0)^\gamma$, which keeps its value at 2~V fixed. Integration gives
\begin{equation}
t=\frac{2CV_0^\gamma}{\beta(1+\gamma)}
\left(V_1^{-1-\gamma}-V_0^{-1-\gamma}\right).
\end{equation}
For $\gamma=0.2$ this is $29.5~\mu$s. The increase depends on where the gain factor is matched: matching it at a lower overdrive would raise the current everywhere and shorten the time.

With both effects together, $I=(\beta/2)V_{\rm e}^2(V_{\rm e}/V_0)^\gamma$, the time is $21.1~\mu$s. The extra factor also steepens the swing to $S/(1+\gamma/2)=0.136$~V per decade; if $\phi$ is enlarged to keep the swing at 0.15~V per decade, the time is $20.0~\mu$s. Its closeness to $19~\mu$s is a partial cancellation for these parameters and does not validate the square law.

\subsection{Smaller corrections}

Output conductance, described by a factor $1+\lambda V_{DS}$ with $\lambda=0.02~{\rm V^{-1}}$, reduces the time to $18.5~\mu$s. A constant source contact resistance of 10~k$\Omega$ takes part of the overdrive and raises the time by $0.06~\mu$s. In thin-film transistors this resistance commonly grows as the overdrive falls; if it is 10~k$\Omega$ at 10~V overdrive and varies as $1/V$, the increase is about $1.9~\mu$s. The transistor's own capacitance, bounded from above by that of the full channel area plus a $3~\mu$m source overlap, adds at most about 28~fF and lengthens the discharge to about $19.5~\mu$s at most. If the mobility is thermally activated with 30~meV and nothing else changes with temperature, heating from 300 to 330~K raises $\beta$ by 11\% and shortens the time to $17.1~\mu$s; an activation energy of 100~meV would give $13.4~\mu$s. In a real device the threshold voltage and the subthreshold swing can change as well.

The largest insulator field is $3~{\rm V}/170~{\rm nm}=0.18$~MV/cm, far below the breakdown field of sound SiO$_2$, which is roughly 10~MV/cm. The channel transit time is of order $L^2/(\mu V)=0.16~\mu$s at 0.1~V, short compared with the $20~\mu$s on which the overdrive then changes. Both times vary as $1/V$, so the quasi-static assumption is equally good at 2~V. Charge trapping, which would shift $V_T$ during operation, is not included.

For this example subthreshold conduction and the rising mobility, each taken alone, move the result in opposite directions, by roughly 5 and $10~\mu$s for the interpolation and matching point chosen. The other corrections amount to about $2~\mu$s or less for the parameters assumed, and to more if the activation energy or the contact resistance at low overdrive is larger. The $19~\mu$s belongs to the ideal square-law transistor; a prediction for a particular device needs its measured current down to 0.1~V overdrive, the total capacitance of the node, and a threshold voltage that stays constant during the discharge.

Numbers in the example were calculated in double precision.
